# Quantum defects of nonpenetrating Rydberg states from core polarisation: verification in Python

```python
# Core-polarisation quantum defect of a non-penetrating Rydberg state nl (atomic units,
# singly charged S-state core, E = -1/(2(n-delta)^2), L = l(l+1), lam = l+1/2):
#   delta = n^3 [alpha <r^-4> + (alpha_q - 6 beta) <r^-6>]/2 + O(lam^-11)
#   alpha=2 sum D^2/W, beta=sum D^2/W^2, gamma=sum D^2/W^3, alpha_q=2 sum Q^2/W, beta_q=sum Q^2/W^2
#   D = sum z_i, Q = sum r_i^2 P2(cos theta_i) between core ground and excited states, W = excitation energy
#   Limits n >> l >> 1: 3 alpha/(4 lam^5), 35 (alpha_q - 6 beta)/(16 lam^9).
#   Next dipole term: -gamma G in the energy, +n^3 gamma G in delta, G = 18(1+L/10)<r^-8> - (4/5)<r^-7>.
# Example: Mg 3s10l with the Mg+ core from UHF/TDHF.
import numpy as np, sympy as sp
from fractions import Fraction as Fr
from math import factorial, comb, pi
from functools import lru_cache
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.constants import physical_constants
from sympy.physics.wigner import gaunt
from pyscf import gto, scf, ao2mo
scf.hf.MUTE_CHKFILE = True

def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)

# ---------- hydrogenic moments: exact integral, recurrence, closed forms ----------
def moment_exact(n, l, s):
    c = [Fr(-2, n)**j * comb(n + l, n - l - 1 - j) / factorial(j) for j in range(n - l)]
    def integ(k):
        return sum(a * b * factorial(2*l + 2 + i + j + k) * Fr(n, 2)**(2*l + 3 + i + j + k)
                   for i, a in enumerate(c) for j, b in enumerate(c))
    return integ(s) / integ(0)

def moments_recurrence(n, l, lowest):
    m = {-1: 1 / n**2, -2: 2 / (n**3 * (2*l + 1))}
    for s in range(-1, lowest + 1, -1):
        m[s-2] = ((2*s + 1) * m[s-1] - (s + 1) * m[s] / n**2) * 4 / (s * ((2*l + 1)**2 - s*s))
    return m

def r4(n, l):
    return 4 * (3*n**2 - l*(l+1)) / (n**5 * (2*l-1) * l * (2*l+1) * (l+1) * (2*l+3))

def r6(n, l):
    return 4 * (35*n**4 - 5*n**2*(6*l*(l+1) - 5) + 3*(l-1)*l*(l+1)*(l+2)) / (
        n**7 * (2*l-3)*(l-1)*(2*l-1)*l*(2*l+1)*(l+1)*(2*l+3)*(l+2)*(2*l+5))

def G_formula(n, l):
    m = moments_recurrence(Fr(n), Fr(l), -8)
    return float(18 * (1 + Fr(l*(l+1), 10)) * m[-8] - Fr(4, 5) * m[-7])

for n in range(2, 10):
    for l in range(1, n):
        assert moment_exact(n, l, -2) == Fr(2, n**3 * (2*l + 1))
        assert moment_exact(n, l, -4) == r4(Fr(n), Fr(l))
        if l >= 2:
            assert moment_exact(n, l, -6) == r6(Fr(n), Fr(l))
        for s in range(max(-6, -2*l), 3):
            assert (Fr(s+1, n*n) * moment_exact(n, l, s) - (2*s+1) * moment_exact(n, l, s-1)
                    + Fr(s, 4) * ((2*l+1)**2 - s*s) * moment_exact(n, l, s-2)) == 0
ns, ls = sp.symbols('n l', positive=True)
msym = moments_recurrence(ns, ls, -6)
assert sp.cancel(sp.together(msym[-4] - r4(ns, ls))) == 0
assert sp.cancel(sp.together(msym[-6] - r6(ns, ls))) == 0

# ---------- large-l limits and classical Kepler averages ----------
nb, lb = Fr(10**8), Fr(400); lam = float(lb) + 0.5
mb = moments_recurrence(nb, lb, -8)
d_unit = float(nb**3 * mb[-4] / 2)
assert close(d_unit / (0.75 / 400**5) - 1, -2.5 / 400, 0.02)
assert close(d_unit / (0.75 / lam**5) - 1, 1.25 / lam**2, 0.01)
assert close(float(nb**3 * mb[-6] / 2) * lam**9, 35 / 16, 1e-3)
assert close(1e24 * G_formula(10**8, 400) * lam**11, 315 / 16, 1e-3)
assert close(float(401**3 * moment_exact(401, 400, -4) / 2) * 400**5, 0.5, 0.01)
nc, lc = 600, 300; lam = lc + 0.5; ecc = np.sqrt(1 - lam**2 / nc**2)
phi = np.linspace(0, 2*pi, 400, endpoint=False)
rk = lam**2 / (1 + ecc*np.cos(phi)); vr = ecc*np.sin(phi)/lam; vt = lam/rk
kepler = lambda f: np.mean(f * rk**2 / lam) / nc**3
assert close(kepler(rk**-4), r4(nc, lc), 1e-4)
assert close(kepler(rk**-6), r6(nc, lc), 5e-4)
assert close(kepler(rk**-6 * (4*vr**2 + vt**2)), G_formula(nc, lc), 2e-3)

# ---------- field tensor and Dalgarno-Lewis constants of the hydrogen atom ----------
X = sp.symbols('x y z', positive=True); R = sp.sqrt(sum(a**2 for a in X))
F = [a / R**3 for a in X]
assert sp.simplify(sum(sp.diff(f, a)**2 for f in F for a in X) * R**6) == 6
assert sp.simplify(sum(sp.diff(F[2], a, 2) for a in X)) == 0
r = sp.symbols('r', positive=True); ex = sp.exp(-r); u0 = 2*r*ex
w1 = (2*r**2 + r**3)*ex; w2 = (r**3 + 2*r**4/3)*ex
hl = lambda w, k: -sp.diff(w, r, 2)/2 + (sp.Rational(k*(k+1), 2)/r**2 - 1/r + sp.Rational(1, 2))*w
assert sp.simplify(hl(w1, 1) - r*u0) == 0 and sp.simplify(hl(w2, 2) - r**2*u0) == 0
I = lambda f: sp.integrate(sp.expand(f), (r, 0, sp.oo))
aH, bH, qH = 2*I(r*u0*w1)/3, I(w1*w1)/3, 2*I(r**2*u0*w2)/5
print("hydrogen core: alpha, beta, alpha_q =", aH, bH, qH, "a.u.")

# ---------- B-spline radial spectra ----------
def spline_basis(rmax, nint, lin, deg=8):
    x = np.linspace(0, 1, nint + 1); br = rmax * (lin*x + (1 - lin)*x**2)
    t = np.r_[[0.0]*deg, br, [rmax]*deg]
    gx, gw = np.polynomial.legendre.leggauss(14)
    h = np.diff(br)[:, None] / 2
    rr = (br[:-1, None] + h*(gx + 1)).ravel(); ww = (h*gw).ravel()
    s = BSpline(t, np.eye(len(t) - deg - 1), deg)
    return rr, ww, s(rr)[:, 1:-1], s.derivative()(rr)[:, 1:-1]

def spectrum(bas, l, V):
    rr, ww, B, dB = bas
    S = B.T @ (ww[:, None]*B)
    H = 0.5*dB.T @ (ww[:, None]*dB) + B.T @ ((ww*(V + l*(l+1)/(2*rr**2)))[:, None]*B)
    c = eigh(H, S)[1]
    return np.einsum('ij,ij->j', c, H @ c) / np.einsum('ij,ij->j', c, S @ c), B @ c

ryd = spline_basis(500.0, 110, 0.1); rg, wg = ryd[:2]
coulomb = lru_cache(None)(lambda l: spectrum(ryd, l, -1/rg))
assert abs(coulomb(7)[0][2] + 0.005) < 1e-12

def u_nl(n, l, x):
    f = lambda y: y**(l+1) * np.exp(-y/n) * eval_genlaguerre(n-l-1, 2*l+1, 2*y/n)
    return f(x) / np.sqrt(np.sum(wg * f(rg)**2))

@lru_cache(None)
def angular(l, K, lp, m):
    return float(sum(4*sp.pi/(2*K+1) * gaunt(lp, K, l, -(m+q), q, m)**2
                     for q in range(-K, K+1) if abs(m+q) <= lp))
assert close(angular(7, 1, 6, 0), 7/15, 1e-12) and close(angular(7, 1, 8, 7), 8/15, 1e-12)
for lp in (5, 7, 9):
    assert close(angular(7, 2, lp, 0), angular(7, 2, lp, 7), 1e-12)
assert close(sum(angular(7, 2, lp, 3) for lp in (5, 7, 9)), 1.0, 1e-12)

def strengths(n, l, K):
    eps, s = [], []
    for lp in range(l - K, l + K + 1, 2):
        e, U = coulomb(lp)
        eps.append(e + 0.5/n**2)
        s.append(angular(l, K, lp, 0) * (U.T @ (wg * u_nl(n, l, rg) / rg**(K+1)))**2)
    return np.concatenate(eps), np.concatenate(s)

def second_order(W, t2, n, l, K):
    eps, s = strengths(n, l, K)
    return -np.sum(t2[:, None]*s[None, :] / (W[:, None] + eps[None, :]))

for n, l in ((7, 5), (10, 6), (10, 7), (10, 9)):
    eps, s = strengths(n, l, 1)
    assert close(s.sum(), r4(n, l), 1e-8) and close(eps @ s, 3*r6(n, l), 1e-6)
    assert close(eps**2 @ s, G_formula(n, l), 1e-4)
    eps, s = strengths(n, l, 2)
    assert close(s.sum(), r6(n, l), 1e-7)
    assert close(eps @ s, 7.5*float(moment_exact(n, l, -8)), 1e-5)

def remainder_and_bound(W, D2, n, l):
    two = -np.sum(D2/W)*r4(n, l) + 3*np.sum(D2/W**2)*r6(n, l)
    lead = np.sum(D2/W**3)*G_formula(n, l)
    return two - second_order(W, D2, n, l, 1), lead, lead/(1 + (0.5/n**2 - 0.5/l**2)/W.min())

# ---------- hydrogenic core Z = 2: unexpanded double sum ----------
Z = 2; cb = spline_basis(25.0, 50, 0.05); rc_, wc_ = cb[:2]
e0, U0 = spectrum(cb, 0, -Z/rc_); core = {}
for K in (1, 2):
    e, U = spectrum(cb, K, -Z/rc_)
    core[K] = (e - e0[0], (U.T @ (wc_*rc_**K*U0[:, 0]))**2/(2*K + 1))
W1, T1 = core[1]; W2, T2 = core[2]
assert close(2*np.sum(T1/W1), float(aH)/Z**4, 1e-8) and close(np.sum(T1/W1**2), float(bH)/Z**6, 1e-8)
assert close(2*np.sum(T2/W2), float(qH)/Z**6, 1e-8)
rem, lead, bound = remainder_and_bound(W1, T1, 10, 7)
nonad = 3*float(bH)/Z**6*r6(10, 7)
assert 0.75*lead < rem < 1.001*bound and rem < 0.05*nonad
assert close(second_order(W2, T2, 10, 7, 2), -float(qH)/Z**6*r6(10, 7)/2, 0.02)
print(f"Z=2 core, 10k: (full dipole sum + alpha<r^-4>/2)/(beta<r^-6>) = {3*(1-rem/nonad):.4f}")
print(f"Z=2 core, 10k: remainder/(gamma G) = {rem/lead:.4f}")

# ---------- Mg+ core: UHF and TDHF ----------
shells = ((0, 0.01, 2.6, 17), (1, 0.01, 2.6, 11), (2, 0.015, 2.6, 6), (3, 0.8, 3.0, 2))
bas = [[k, [a*b**j, 1.0]] for k, a, b, m in shells for j in range(m)]
mol = gto.M(atom='Mg 0 0 0', basis={'Mg': bas}, charge=1, spin=1, verbose=0)
eri = mol.intor('int2e', aosym='s8'); h0 = scf.hf.get_hcore(mol)
zop = mol.intor('int1e_r')[2]; rr9 = mol.intor('int1e_rr'); qop = rr9[8] - 0.5*(rr9[0] + rr9[4])
def run_uhf(h, dm0=None):
    m = scf.UHF(mol); m._eri = eri; m.chkfile = None; m.get_hcore = lambda *a: h
    m.conv_tol = 1e-10; m.conv_tol_grad = 1e-7; m.max_cycle = 100
    m.kernel(dm0=dm0); assert m.converged
    return m
mf = run_uhf(h0); dm = mf.make_rdm1()
co = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)]
cv = [mf.mo_coeff[s][:, mf.mo_occ[s] == 0] for s in (0, 1)]
Ab, Bb = [], []
for s in (0, 1):
    no, nv = co[s].shape[1], cv[s].shape[1]
    gap = mf.mo_energy[s][mf.mo_occ[s] == 0][None, :] - mf.mo_energy[s][mf.mo_occ[s] > 0][:, None]
    ovov = ao2mo.general(eri, (co[s], cv[s], co[s], cv[s]), compact=False).reshape(no, nv, no, nv)
    oovv = ao2mo.general(eri, (co[s], co[s], cv[s], cv[s]), compact=False).reshape(no, no, nv, nv)
    Ab.append(np.diag(gap.ravel()) + (ovov - oovv.transpose(0, 2, 1, 3)).reshape(no*nv, -1))
    Bb.append((ovov - ovov.transpose(0, 3, 2, 1)).reshape(no*nv, -1))
Jab = ao2mo.general(eri, (co[0], cv[0], co[1], cv[1]), compact=False)
A = np.block([[Ab[0], Jab], [Jab.T, Ab[1]]]); B = np.block([[Bb[0], Jab], [Jab.T, Bb[1]]])
P = np.linalg.inv(A + B)
mu, Y = eigh((P + P.T)/2, A - B)          # mu = 1/W^2; inverse form keeps low poles accurate
keep = mu > 0; W = mu[keep]**-0.5; XY = (A - B) @ Y[:, keep] / np.sqrt(W)
ov = lambda op: np.concatenate([(co[s].T @ op @ cv[s]).ravel() for s in (0, 1)])
D2, Q2 = (ov(zop) @ XY)**2, (ov(qop) @ XY)**2
alpha, beta, gamma = 2*np.sum(D2/W), np.sum(D2/W**2), np.sum(D2/W**3)
alq, beq = 2*np.sum(Q2/W), np.sum(Q2/W**2)
mean = lambda op, f: np.einsum('sij,ij->', run_uhf(h0 + f*op, dm).make_rdm1(), op)
alpha_ff = -mean(zop, 1e-3)/1e-3
alq_ff = -(mean(qop, 2e-4) - mean(qop, -2e-4))/4e-4
assert close(alpha_ff, alpha, 2e-3) and close(alq_ff, alq, 2e-3) and 6*beta > alq
for k, a, b, m in shells:
    print(f"basis l={k}: exponents {a}*{b}^j bohr^-2, {m} functions")
res = abs(W - W.min()) < 1e-3
print(f"Mg+ UHF energy = {mf.e_tot:.5f} hartree; 3s-3p W = {W.min():.5f} hartree")
print(f"share of alpha, beta from 3s-3p = {2*np.sum((D2/W)[res])/alpha:.4f}, {np.sum((D2/W**2)[res])/beta:.4f}")
print(f"alpha = {alpha:.3f} a.u. (finite field {alpha_ff:.3f})")
print(f"alpha_q = {alq:.2f} a.u. (finite field {alq_ff:.2f})")
print(f"beta = {beta:.2f}, gamma = {gamma:.1f}, beta_q = {beq:.1f} a.u.")
print(f"6 beta = {6*beta:.1f}, alpha_q - 6 beta = {alq - 6*beta:.1f} a.u.")

# ---------- direct penetration potential, alpha^2 term, diagonalisation ----------
xg = np.linspace(0.3, 30, 6000)
def v_penetration(rho):
    tail = lambda f: trapezoid(f, xg) - cumulative_trapezoid(f, xg, initial=0)
    return -(tail(4*pi*xg**2*rho)/xg - tail(4*pi*xg*rho))
assert np.max(abs(v_penetration(8/pi*np.exp(-4*xg)) + (1/xg + 2)*np.exp(-4*xg))) < 1e-4
ao = mol.eval_gto('GTOval_sph', np.c_[0*xg, 0*xg, xg])
vpen = v_penetration(np.einsum('pi,ij,pj->p', ao, dm[0] + dm[1], ao))

def defect_diag(n, l, rcut):
    e = spectrum(ryd, l, -1/rg - alpha/(2*rg**4)*(1 - np.exp(-(rg/rcut)**6)))[0]
    return n - (-2*e[np.argmin(abs(e + 0.5/n**2))])**-0.5
def defect_alpha2(n, l):
    e, U = coulomb(l); v = U.T @ (wg*u_nl(n, l, rg)*alpha/(2*rg**4))
    o = np.arange(len(e)) != n - l - 1
    return n**3*np.sum(v[o]**2/(e[o] + 0.5/n**2))

n = 10; rows = {}
for l in range(5, 10):
    d4, d6 = n**3*alpha*r4(n, l)/2, n**3*(alq - 6*beta)*r6(n, l)/2
    full = -n**3*(second_order(W, D2, n, l, 1) + second_order(W, Q2, n, l, 2))
    rem, lead, bound = remainder_and_bound(W, D2, n, l)
    assert 0 < rem < 1.001*bound
    if l >= 7:
        assert abs(full - d4 - d6) < 0.5*abs(full - d4)
    rows[l] = (d4, d6, full, n**3*rem, n**3*lead, -7.5*n**3*beq*float(moment_exact(n, l, -8)),
               defect_alpha2(n, l), -n**3*trapezoid(u_nl(n, l, xg)**2*vpen, xg))
for l in (6, 7):
    d4, da2 = rows[l][0], rows[l][6]; dd = defect_diag(n, l, 2.0)
    assert abs(dd - (d4 + da2 - 1.5*d4**2/n)) < 0.05*abs(da2)
    assert abs(defect_diag(n, l, 1.5) - defect_diag(n, l, 2.5)) < 1e-8
assert rows[7][7] < 0.01*abs(rows[7][1])
assert all(rows[l][3]/abs(rows[l][1]) > rows[l+1][3]/abs(rows[l+1][1]) for l in range(5, 9))

print("Mg 3s10l defects (dimensionless): l, delta4, delta6, delta4+delta6, full second order")
for l, v in rows.items():
    print(f"{l} {v[0]:.4e} {v[1]:.4e} {v[0]+v[1]:.4e} {v[2]:.4e}")
print("omitted: l, dipole remainder, gamma term, beta_q term, alpha^2 term, penetration")
for l, v in rows.items():
    print(f"{l} {v[3]:.3e} {v[4]:.3e} {v[5]:.3e} {v[6]:.3e} {v[7]:.1e}")
print("asymptotic: l, delta4(n->inf), 3alpha/(4 l^5), 3alpha/(4 lam^5), 1-L/(3n^2)")
for l in rows:
    print(f"{l} {1e18*alpha*r4(10**6, l)/2:.4e} {0.75*alpha/l**5:.4e} "
          f"{0.75*alpha/(l+0.5)**5:.4e} {1 - l*(l+1)/(3*n*n):.4f}")
l = 7; v = rows[l]; ghz = physical_constants['hartree-hertz relationship'][0]/1e9
print(f"10k: <r^-4> = {r4(n, l):.5e} bohr^-4, <r^-6> = {r6(n, l):.5e} bohr^-6")
print(f"10k: <r^-7> = {float(moment_exact(n, l, -7)):.5e} bohr^-7, <r^-8> = {float(moment_exact(n, l, -8)):.5e} bohr^-8")
print(f"10k: G = {G_formula(n, l):.5e} a.u.")
print(f"10k: quadrupole part = {n**3*alq*r6(n, l)/2:.4e}, nonadiabatic part = {-3*n**3*beta*r6(n, l):.4e}")
print(f"10k: delta6/delta4 = {v[1]/v[0]:.5f}; 3 delta^2/(2n) = {1.5*(v[0]+v[1])**2/n:.2e}")
print(f"l=7: delta6(n->inf) = {1e18*(alq-6*beta)*r6(10**6, l)/2:.3e}, 35(alpha_q-6beta)/(16 lam^9) = {35*(alq-6*beta)/16/7.5**9:.3e}")
print(f"10k: diagonalised r^-4 defect = {defect_diag(n, l, 2.0):.5e} (cutoff radius 2 bohr)")
print(f"1 hartree = {ghz:.1f} GHz")
for name, d in (("r^-4 only", v[0]), ("r^-4 + r^-6", v[0] + v[1]), ("full second order", v[2])):
    print(f"10k shift, {name}: {-d/n**3:.4e} hartree = {-d/n**3*ghz:.4f} GHz")
print("OK")
```

Output:

```
hydrogen core: alpha, beta, alpha_q = 9/2 43/8 15 a.u.
Z=2 core, 10k: (full dipole sum + alpha<r^-4>/2)/(beta<r^-6>) = 2.9428
Z=2 core, 10k: remainder/(gamma G) = 0.9815
basis l=0: exponents 0.01*2.6^j bohr^-2, 17 functions
basis l=1: exponents 0.01*2.6^j bohr^-2, 11 functions
basis l=2: exponents 0.015*2.6^j bohr^-2, 6 functions
basis l=3: exponents 0.8*3.0^j bohr^-2, 2 functions
Mg+ UHF energy = -199.36641 hartree; 3s-3p W = 0.15461 hartree
share of alpha, beta from 3s-3p = 0.9849, 0.9986
alpha = 38.858 a.u. (finite field 38.856)
alpha_q = 170.63 a.u. (finite field 170.66)
beta = 123.94, gamma = 800.7, beta_q = 265.4 a.u.
6 beta = 743.6, alpha_q - 6 beta = -573.0 a.u.
Mg 3s10l defects (dimensionless): l, delta4, delta6, delta4+delta6, full second order
5 5.4346e-03 -2.6756e-04 5.1671e-03 5.3084e-03
6 2.2256e-03 -4.8127e-05 2.1775e-03 2.1941e-03
7 1.0215e-03 -1.0588e-05 1.0109e-03 1.0132e-03
8 5.0794e-04 -2.6065e-06 5.0534e-04 5.0569e-04
9 2.6734e-04 -6.5705e-07 2.6668e-04 2.6673e-04
omitted: l, dipole remainder, gamma term, beta_q term, alpha^2 term, penetration
5 1.473e-04 2.604e-04 -1.043e-05 5.573e-05 3.7e-07
6 1.715e-05 2.294e-05 -7.364e-07 7.661e-06 8.8e-09
7 2.396e-06 2.790e-06 -7.335e-08 1.357e-06 1.7e-10
8 3.616e-07 3.918e-07 -8.663e-09 2.838e-07 1.6e-12
9 4.961e-08 5.166e-08 -1.003e-09 6.554e-08 5.5e-15
asymptotic: l, delta4(n->inf), 3alpha/(4 l^5), 3alpha/(4 lam^5), 1-L/(3n^2)
5 6.0385e-03 9.3258e-03 5.7906e-03 0.9000
6 2.5879e-03 3.7478e-03 2.5117e-03 0.8600
7 1.2559e-03 1.7340e-03 1.2281e-03 0.8133
8 6.6835e-04 8.8938e-04 6.5681e-04 0.7600
9 3.8191e-04 4.9354e-04 3.7663e-04 0.7000
10k: <r^-4> = 5.25749e-08 bohr^-4, <r^-6> = 3.69565e-11 bohr^-6
10k: <r^-7> = 1.11784e-12 bohr^-7, <r^-8> = 3.68549e-14 bohr^-8
10k: G = 3.48410e-12 a.u.
10k: quadrupole part = 3.1530e-06, nonadiabatic part = -1.3741e-05
10k: delta6/delta4 = -0.01037; 3 delta^2/(2n) = 1.53e-07
l=7: delta6(n->inf) = -1.914e-05, 35(alpha_q-6beta)/(16 lam^9) = -1.669e-05
10k: diagonalised r^-4 defect = 1.02267e-03 (cutoff radius 2 bohr)
1 hartree = 6579683.9 GHz
10k shift, r^-4 only: -1.0215e-06 hartree = -6.7209 GHz
10k shift, r^-4 + r^-6: -1.0109e-06 hartree = -6.6513 GHz
10k shift, full second order: -1.0132e-06 hartree = -6.6666 GHz
OK
```
